**Remote-impurity scattering: the lifetime ratio and its limits**

The program tests that the ratio of transport lifetime \(\tau_t\) to quantum lifetime \(\tau_q\) tends to \((2k_Fd)^2\) for a thin plane of uncorrelated impurities at distance \(d\) from a degenerate two-dimensional electron gas. Here \(k_F\) is the Fermi wave number and \(q_{TF}\) the Thomas–Fermi screening wave number; both \(k_Fd\) and \(q_{TF}d\) must be large. It asserts the Coulomb transform, the constant static response below \(2k_F\), the limiting lifetimes and the corrections for finite screening and finite angle. A matrix solution of the Boltzmann equation and a real-space phase variance give independent values of the transport and quantum rates. A weak-screening case asserts that small-angle scattering alone does not fix the ratio at \((2k_Fd)^2\). For the gallium arsenide example at 60 nm, the full Born ratio is 314, against a limiting value of 271. Separate estimates give 254 with well width and exchange, 191 with background impurities and 169 with a rough model of donor correlations.

## Check in Python

```python
"""
Result under test: for a degenerate 2D electron gas and a thin plane of
uncorrelated charged impurities at distance d, the ratio of transport to
quantum lifetime tends to a^2, a = 2 kF d, when BOTH kF d >> 1 and
s = qTF d >> 1 (qTF: Thomas-Fermi screening wave number).
theta: scattering angle; q = 2 kF sin(theta/2): momentum transfer / hbar.
V(q): screened impurity potential; tau_q, tau_t: quantum and transport lifetimes.
SI units inside, engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

pi, hbar, e, kB = np.pi, const.hbar, const.e, const.k
nm = 1e-9
meV = 1e-3 * e

# Rough typical parameters of a modulation-doped GaAs/AlGaAs well
mass_ratio, eps_r = 0.067, 12.9
m = mass_ratio * const.m_e
eps = eps_r * const.epsilon_0
n_s = 3e15
n_imp = n_s
d0 = 60 * nm
temperature = 0.3
well_width = 20 * nm
background = 1e20
background_half = 500 * nm
freeze_temperature = 100.0
sound_speed = 3.0e3

kF = np.sqrt(2 * pi * n_s)
EF = (hbar * kF)**2 / (2 * m)
vF = hbar * kF / m
qTF = m * e**2 / (2 * pi * eps * hbar**2)
a0 = 2 * kF * d0
s0 = qTF * d0


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# Composite angular quadrature, refined geometrically towards theta = 0
edges = np.concatenate(([0.0], np.geomspace(1e-9, pi, 60)))
panels = [gauss(lo, hi, 20) for lo, hi in zip(edges[:-1], edges[1:])]
theta = np.concatenate([p[0] for p in panels])
weight = np.concatenate([p[1] for p in panels])
one_minus_cos = 2 * np.sin(theta / 2)**2
q_theta = 2 * kF * np.sin(theta / 2)


def V2(q, d=d0):
    return (e**2 / (2 * eps) * np.exp(-q * d) / (q + qTF))**2


def rates(v2_values, density):
    """Golden-rule quantum and transport rates from |V|^2 on the angle grid."""
    pre = m * density / (pi * hbar**3)
    return (pre * np.sum(weight * v2_values),
            pre * np.sum(weight * v2_values * one_minus_cos))


def scaled_ratio(kd, s):
    """tau_t/tau_q for given kF d and qTF d, all angles kept."""
    y = 2 * kd * np.sin(theta / 2)
    f = np.exp(-2 * y) / (1 + y / s)**2
    return np.sum(weight * f) / np.sum(weight * f * one_minus_cos)


# --- Coulomb potential of a remote charge from its plane-wave transform
for r in (0.0, 0.7, 3.0):
    value = quad(lambda q: np.exp(-q) * j0(q * r), 0, 40, limit=300)[0]
    assert abs(value - 1 / np.sqrt(r**2 + 1)) < 1e-7

# --- Static response / density of states, from its defining integral
# (wave numbers in units of kF; a small imaginary part gives the principal value)
phi = (np.arange(4000) + 0.5) * pi / 4000
responses = []
for q in (0.3, 1.0, 1.7):
    total = 0.0
    for lo, hi in ((0, q / 2), (q / 2, 1)):
        k, wk = gauss(lo, hi, 120)
        den = q**2 + 2 * k[:, None] * q * np.cos(phi) + 0.005j * q
        total += np.sum(wk * k * 2 * pi * np.mean((1 / den).real, axis=1))
    responses.append(2 / pi * total)
assert np.allclose(responses, 1, atol=0.01)  # finite imaginary part: < 1 %

# --- Example lifetimes and an independent matrix Boltzmann solution
rate_q, rate_t = rates(V2(q_theta), n_imp)
ratio = rate_q / rate_t
N = 1200
ang = 2 * pi * np.arange(N) / N
diff = ang[:, None] - ang[None, :]
W = (m * n_imp / (2 * pi * hbar**3) * (2 * pi / N)
     * V2(2 * kF * np.abs(np.sin(diff / 2))))
out_rate = W[0].sum()
collision = out_rate * (np.eye(N) + 1.0 / N) - W
response = np.linalg.solve(collision, np.cos(ang))
tau_matrix = 2 * np.mean(response * np.cos(ang))
assert abs(tau_matrix * rate_t - 1) < 1e-3
assert abs(out_rate / rate_q - 1) < 2e-3  # cusp of the kernel at theta = 0

# --- Absolute limiting lifetimes, tested at a very large distance
def limit_lifetimes(d):
    return (2 * m * kF * d / (pi * hbar * n_imp),
            8 * m * (kF * d)**3 / (pi * hbar * n_imp))


far = 6000 * nm
far_q, far_t = rates(V2(q_theta, far), n_imp)
lim_far = limit_lifetimes(far)
assert abs(far_q * lim_far[0] - 1) < 4e-3
assert abs(far_t * lim_far[1] - 1) < 4e-3
lim_q, lim_t = limit_lifetimes(d0)

# --- Approach to the limit, corrections, and failure for weak screening
strong = scaled_ratio(10, 1e9)
assert abs(strong - (20**2 - 1.25)) < 0.02
sweep = []
for d in (20 * nm, 60 * nm, 200 * nm, 600 * nm):
    sweep.append((d, scaled_ratio(kF * d, qTF * d), (2 * kF * d)**2))
s_far = qTF * sweep[-1][0]
assert abs(sweep[-1][1] / sweep[-1][2] - (1 + 2/s_far - 1.5/s_far**2)) < 2e-4
departures = [abs(x[1] / x[2] - 1) for x in sweep]
assert all(b < c for b, c in zip(departures[1:], departures[:-1]))
weak_s = 1e-4
weak = scaled_ratio(1000, weak_s) / 2000**2
assert abs(weak * weak_s - 1) < 0.01

# --- Small-angle cause: angular diffusion and angular shares
mean_sq = np.sum(weight * V2(q_theta) * theta**2) / np.sum(weight * V2(q_theta))
assert abs(ratio * mean_sq / 2 - 1) < 0.015
cut = pi / 6
v2_zero = V2(0.0)
def angular(t):
    return V2(2 * kF * np.sin(t / 2)) / v2_zero


share_q = quad(angular, 0, cut)[0] / np.sum(weight * V2(q_theta) / v2_zero)
share_t = (quad(lambda t: angular(t) * (1 - np.cos(t)), 0, cut)[0]
           / np.sum(weight * V2(q_theta) / v2_zero * one_minus_cos))
assert share_q > 0.95 and share_t > 0.95

# --- Well width and exchange in the screening
z, wz = gauss(-well_width / 2, well_width / 2, 60)
rho = wz * 2 / well_width * np.cos(pi * z / well_width)**2
separation = np.abs(z[:, None] - z[None, :])
mean_sep = rho @ separation @ rho
form_screen = np.array([rho @ np.exp(-q * separation) @ rho for q in q_theta])
form_couple = np.cosh(q_theta[:, None] * z) @ rho
local_field = 0.5 * q_theta / np.sqrt(q_theta**2 + kF**2)


def refined_ratio(d, width, exchange):
    F = form_screen if width else 1.0
    G = form_couple if width else 1.0
    H = local_field if exchange else 0.0
    v = e**2 / (2*eps) * np.exp(-q_theta*d) * G / (q_theta + qTF*F*(1 - H))
    r = rates(v**2, n_imp)
    return r[0] / r[1]


length = 1 / qTF - mean_sep - 1 / (2 * kF)
d_test = 3000 * nm
assert abs(refined_ratio(d_test, True, True) / (2*kF*d_test)**2
           - (1 + 2 * length / d_test)) < 1e-4
ratio_width = refined_ratio(d0, True, False)
ratio_exchange = refined_ratio(d0, False, True)
ratio_both = refined_ratio(d0, True, True)

# --- Uniform background impurities in a slab on both sides of the gas
v2_back = ((e**2 / (2 * eps) / (q_theta + qTF))**2
           * -np.expm1(-2 * q_theta * background_half) / q_theta)
back_q, back_t = rates(v2_back, background)
ratio_back = (rate_q + back_q) / (rate_t + back_t)

# --- Donor correlations: Debye-Hueckel structure factor with image charges
q_debye = n_imp * e**2 / (2 * eps * kB * freeze_temperature)
image = 1 - np.exp(-2 * q_theta * d0) * qTF / (q_theta + qTF)
structure = 1 / (1 + q_debye / q_theta * image)
corr_q, corr_t = rates(V2(q_theta) * structure, n_imp)

# --- Phase variance along a straight path: independent quantum lifetime
qq, wq = gauss(0, 14 / d0, 500)
spectrum = wq * qq * V2(qq) * n_imp / (2 * pi)


def correlation(r):
    return j0(np.outer(r, qq)) @ spectrum


def decay_exponent(x):
    r, w = gauss(0, x, 300)
    return np.sum(w * (x - r) * correlation(r)) / (hbar * vF)**2


r_long, w_long = gauss(0, 30 * d0, 600)
slope = np.sum(w_long * correlation(r_long)) / (hbar * vF)**2
path_q = vF / rate_q
assert abs(2 * slope * path_q - 1) < 0.01  # cut tail of the correlation
path_e = brentq(lambda x: decay_exponent(x) - 1, d0, 30 * d0)
rms_potential = np.sqrt(np.sum(spectrum))
T_BG = 2 * hbar * sound_speed * kF / kB

mob = 1e4 * e / m
ps = 1e12
print(f"mass {mass_ratio} m_e; relative permittivity {eps_r}")
print(f"electron = donor density: {n_s*1e-4:.2e} cm^-2; d: {d0/nm:.0f} nm")
print(f"kF: {kF*nm:.4f} nm^-1; qTF: {qTF*nm:.4f} nm^-1")
print(f"Fermi energy: {EF/meV:.2f} meV; Fermi velocity: {vF:.3e} m/s")
print(f"kF d: {kF*d0:.3f}; a = 2 kF d: {a0:.3f}; s = qTF d: {s0:.3f}")
print(f"limit a^2: {a0**2:.1f}; full Born ratio: {ratio:.1f}")
print(f"full ratio / a^2: {ratio/a0**2:.4f}")
print(f"1 + 2/s - 1.5/s^2: {1+2/s0-1.5/s0**2:.4f}")
print(f"tau_q limit: {lim_q*ps:.3f} ps; full: {ps/rate_q:.3f} ps")
print(f"tau_t limit: {lim_t*ps:.1f} ps; full: {ps/rate_t:.1f} ps")
print(f"mobility limit: {mob*lim_t:.3e} cm2/Vs; full: {mob/rate_t:.3e} cm2/Vs")
print(f"matrix Boltzmann tau_t: {tau_matrix*ps:.1f} ps")
print(f"rms scattering angle: {np.degrees(np.sqrt(mean_sq)):.2f} degrees")
print(f"2/<theta^2>: {2/mean_sq:.1f}")
print(f"share below 30 degrees, quantum rate: {100*share_q:.2f} %")
print(f"share below 30 degrees, transport rate: {100*share_t:.2f} %")
print("Approach to the limit (d, full ratio, a^2, quotient):")
for d, full, square in sweep:
    print(f"  {d/nm:.0f} nm  {full:.1f}  {square:.1f}  {full/square:.4f}")
print("response/DOS at q/kF = 0.3, 1.0, 1.7:",
      " ".join(f"{x:.4f}" for x in responses))
print(f"infinite screening, a = 20: ratio {strong:.3f}; a^2-5/4 {20**2-1.25:.3f}")
print(f"weak screening, kF d = 1000, s = {weak_s:.0e}: ratio/a^2 {weak:.0f}")
print("Neglected effects, each added to the full Born model:")
print(f"well width: {well_width/nm:.0f} nm; mean |z-z'|: {mean_sep/nm:.3f} nm")
print(f"1/qTF: {1/qTF/nm:.3f} nm; 1/(2kF): {1/(2*kF)/nm:.3f} nm")
print(f"correction length l: {length/nm:.3f} nm; 1+2l/d: {1+2*length/d0:.4f}")
print(f"ratio with width: {ratio_width:.1f}; with exchange: {ratio_exchange:.1f}")
print(f"ratio with width and exchange: {ratio_both:.1f}")
print(f"background density: {background*1e-6:.1e} cm^-3, "
      f"slab half-thickness {background_half/nm:.0f} nm")
print(f"background alone: tau_q {ps/back_q:.1f} ps, tau_t {ps/back_t:.1f} ps")
print(f"remote + background: ratio {ratio_back:.1f}, "
      f"mobility {mob/(rate_t+back_t):.3e} cm2/Vs")
print(f"donor correlations frozen at {freeze_temperature:.0f} K: "
      f"ratio {corr_q/corr_t:.1f}")
print(f"  tau_q {ps/corr_q:.2f} ps; tau_t {ps/corr_t:.0f} ps")
print(f"rms potential: {rms_potential/meV:.3f} meV")
print(f"quantum mean free path: {path_q/nm:.1f} nm; limit 4d: {4*d0/nm:.0f} nm")
print(f"path for amplitude 1/e: golden rule {2*path_q/nm:.1f} nm, "
      f"eikonal {path_e/nm:.1f} nm")
print(f"eikonal / golden-rule path: {path_e/(2*path_q):.3f}")
print(f"temperature: {temperature} K; kT/EF: {kB*temperature/EF:.5f}")
print(f"phonon freeze-out scale: {T_BG:.2f} K "
      f"(rough sound speed {sound_speed/1e3:.1f} km/s)")
print("PASS")
```

Running it gives:

```
mass 0.067 m_e; relative permittivity 12.9
electron = donor density: 3.00e+11 cm^-2; d: 60 nm
kF: 0.1373 nm^-1; qTF: 0.1963 nm^-1
Fermi energy: 10.72 meV; Fermi velocity: 2.372e+05 m/s
kF d: 8.238; a = 2 kF d: 16.475; s = qTF d: 11.778
limit a^2: 271.4; full Born ratio: 313.9
full ratio / a^2: 1.1563
1 + 2/s - 1.5/s^2: 1.1590
tau_q limit: 1.012 ps; full: 1.094 ps
tau_t limit: 274.6 ps; full: 343.2 ps
mobility limit: 7.209e+06 cm2/Vs; full: 9.010e+06 cm2/Vs
matrix Boltzmann tau_t: 343.2 ps
rms scattering angle: 4.58 degrees
2/<theta^2>: 312.8
share below 30 degrees, quantum rate: 99.99 %
share below 30 degrees, transport rate: 99.40 %
Approach to the limit (d, full ratio, a^2, quotient):
  20 nm  42.2  30.2  1.3985
  60 nm  313.9  271.4  1.1563
  200 nm  3165.6  3015.9  1.0496
  600 nm  27600.2  27143.4  1.0168
response/DOS at q/kF = 0.3, 1.0, 1.7: 0.9975 0.9971 0.9953
infinite screening, a = 20: ratio 398.735; a^2-5/4 398.750
weak screening, kF d = 1000, s = 1e-04: ratio/a^2 10014
Neglected effects, each added to the full Born model:
well width: 20 nm; mean |z-z'|: 4.131 nm
1/qTF: 5.094 nm; 1/(2kF): 3.642 nm
correction length l: -2.678 nm; 1+2l/d: 0.9107
ratio with width: 280.5; with exchange: 284.4
ratio with width and exchange: 254.1
background density: 1.0e+14 cm^-3, slab half-thickness 500 nm
background alone: tau_q 51.5 ps, tau_t 507.9 ps
remote + background: ratio 191.3, mobility 5.377e+06 cm2/Vs
donor correlations frozen at 100 K: ratio 169.4
  tau_q 21.90 ps; tau_t 3710 ps
rms potential: 0.602 meV
quantum mean free path: 259.4 nm; limit 4d: 240 nm
path for amplitude 1/e: golden rule 518.8 nm, eikonal 635.9 nm
eikonal / golden-rule path: 1.226
temperature: 0.3 K; kT/EF: 0.00241
phonon freeze-out scale: 6.29 K (rough sound speed 3.0 km/s)
PASS
```
